# String Method for Polarization Switching in Strained Ferroelectric Films: Rotation or Collapse: a program that tests the result

```python
"""
Result under test: in a clamped ferroelectric film the lowest barrier for
uniformly reversing the normal polarization P3 is the minimum of the energy f on the
plane P3=0, less the well energy, when that minimum is a saddle joined to
the wells. The pass is P=0 (collapse) for A>0 and an in-plane state
(rotation) for A<0; A and C are the quadratic coefficients of in-plane and
normal polarization. A string method finds the paths.
Internal units: P in C/m2, f in MJ/m3, stress in MPa, field in MV/m.
a1..a123: Landau coefficients; Q: electrostriction; S: elastic compliance.
Material numbers are rough, rounded values for BaTiO3 near room temperature.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.ndimage import label
from scipy.optimize import brentq, minimize
from scipy.spatial.distance import cdist

a1, a11, a12 = -27.0, -640.0, 320.0
a111, a112, a123 = 7900.0, 4500.0, 4900.0
Q11, Q12, Q44 = 0.11, -0.043, 0.059
S11, S12, S44 = 8.3e-6, -2.7e-6, 9.2e-6
MEV = 1e6 / const.e * 1e-27 * 1e3       # MJ/m3 to meV/nm3
TEMP = 300.0
IMAGES, STEP, MAX_STEPS = 61, 5e-4, 12000
MID = IMAGES // 2


def film(u, quad=a1):
    """Clamped coefficients A, C, B, D, H, E."""
    s = S11 + S12
    det = S11**2 - S12**2
    q2 = Q11**2 + Q12**2
    A = quad - u * (Q11 + Q12) / s
    C = quad - 2 * u * Q12 / s
    B = a11 + 0.5 * (q2 * S11 - 2 * Q11 * Q12 * S12) / det
    D = a11 + Q12**2 / s
    H = a12 - (q2 * S12 - 2 * Q11 * Q12 * S11) / det + Q44**2 / (2 * S44)
    E = a12 + Q12 * (Q11 + Q12) / s
    return A, C, B, D, H, E


def energy(P, c):
    A, C, B, D, H, E = c
    x, y, z = P[..., 0]**2, P[..., 1]**2, P[..., 2]**2
    return (A * (x + y) + C * z + B * (x*x + y*y) + D * z*z + H * x*y
            + E * (x + y) * z + a111 * (x**3 + y**3 + z**3)
            + a112 * (x*x*(y + z) + y*y*(x + z) + z*z*(x + y))
            + a123 * x*y*z)


def gradient(P, c):
    A, C, B, D, H, E = c
    sq = P * P
    x, y, z = sq[..., 0], sq[..., 1], sq[..., 2]
    xx, yy, zz = x*x, y*y, z*z
    out = np.empty_like(P)
    out[..., 0] = (A + 2*B*x + H*y + E*z + 3*a111*xx
                   + a112*(2*x*(y + z) + yy + zz) + a123*y*z)
    out[..., 1] = (A + 2*B*y + H*x + E*z + 3*a111*yy
                   + a112*(2*y*(x + z) + xx + zz) + a123*x*z)
    out[..., 2] = (C + 2*D*z + E*(x + y) + 3*a111*zz
                   + a112*(2*z*(x + y) + xx + yy) + a123*x*y)
    return 2 * P * out


def hessian(P, c):
    """Complex-step derivative of the gradient."""
    return gradient(P + 1e-20j * np.eye(3), c).imag / 1e-20


def negatives(P, c):
    return int((np.linalg.eigvalsh(hessian(P, c)) < 0).sum())


def elastic_energy(P, u):
    """Bulk Landau plus elastic energy with the free strains relaxed."""
    S = np.zeros((6, 6))
    S[:3, :3] = S12
    S[range(3), range(3)] = S11
    S[range(3, 6), range(3, 6)] = S44
    stiff = np.linalg.inv(S)
    p = P**2
    spont = np.array([Q11*p[0] + Q12*(p[1] + p[2]),
                      Q11*p[1] + Q12*(p[0] + p[2]),
                      Q11*p[2] + Q12*(p[0] + p[1]),
                      Q44*P[1]*P[2], Q44*P[0]*P[2], Q44*P[0]*P[1]])
    e = np.array([u, u, 0, 0, 0, 0]) - spont
    fixed, free = [0, 1, 5], [2, 3, 4]
    e[free] = -np.linalg.solve(stiff[np.ix_(free, free)],
                               stiff[np.ix_(free, fixed)] @ e[fixed])
    bulk = (a1, a1, a11, a11, a12, a12)
    return energy(P, bulk) + 0.5 * e @ stiff @ e


def relax_string(P, c):
    """Steepest descent of all images, then equal arc-length spacing."""
    grid = np.linspace(0, 1, IMAGES)
    for count in range(1, MAX_STEPS + 1):
        new = P - STEP * gradient(P, c)
        arc = np.zeros(IMAGES)
        arc[1:] = np.cumsum(np.sqrt((np.diff(new, axis=0)**2).sum(axis=1)))
        arc /= arc[-1]
        new = np.column_stack([np.interp(grid, arc, new[:, k])
                               for k in range(3)])
        change = np.abs(new - P).max()
        P = new
        if change < 1e-10:
            break
    return P, count


def direct_levels(c):
    """Well energy and lowest energy on P3=0, by direct minimization."""
    def run(start):
        return minimize(energy, start, args=(c,), jac=gradient,
                        method="BFGS", options={"gtol": 1e-7})
    wells = [run(np.array(s)) for s in
             ([0.15, 0.14, 0.2], [0.02, 0.01, 0.3])]
    plane = run(np.array([0.1, 0.08, 0.0]))
    assert abs(plane.x[2]) < 1e-12
    assert hessian(plane.x, c)[2, 2] < 0
    return min(w.fun for w in wells), plane.fun


def flood_level(well, c):
    """Lowest energy at which grid points connect the two wells."""
    side = np.linspace(0, 0.3, 31)
    normal = np.linspace(-0.4, 0.4, 81)
    f = energy(np.stack(np.meshgrid(side, side, normal, indexing="ij"),
                        axis=-1), c)
    i, j = (int(round(v / 0.01)) for v in np.abs(well[:2]))
    k = int(round(abs(well[2]) / 0.01))
    low, high = f[i, j, 40 + k], 0.05
    for _ in range(22):
        mid = 0.5 * (low + high)
        lab = label(f <= mid)[0]
        joined = lab[i, j, 40+k] > 0 and lab[i, j, 40+k] == lab[i, j, 40-k]
        low, high = (low, mid) if joined else (mid, high)
    return high


def diagonal_square(c):
    """P1^2=P2^2 at the in-plane diagonal stationary state, A<0."""
    K, M = 2*c[2] + c[4], 2*(a111 + a112)
    return (-K + np.sqrt(K*K - 6*c[0]*M)) / (3*M)


def axis_square(c):
    """P3^2 at the stationary state on the normal axis."""
    return (-c[3] + np.sqrt(c[3]**2 - 3*c[1]*a111)) / (3*a111)


def stability_field(P, c, step=0.1):
    """Opposing normal field at which the followed well loses stability."""
    field = 0.0
    while field < 500:
        field += step
        new = P.copy()
        for _ in range(8):
            force = gradient(new, c) + np.array([0, 0, field])
            new = new - np.linalg.solve(hessian(new, c), force)
        force = gradient(new, c) + np.array([0, 0, field])
        if (not np.abs(force).max() < 1e-6 or np.abs(new - P).max() > 0.05
                or negatives(new, c) > 0):
            return field - step
        P = new
    raise AssertionError("no loss of stability found")


# Clamped energy and its gradient
rng = np.random.default_rng(4)
for u in (-0.01, 0.003):
    for P in rng.uniform(-0.3, 0.3, (5, 3)):
        c = film(u)
        reference = elastic_energy(P, u) - elastic_energy(np.zeros(3), u)
        assert abs(reference - energy(P, c)) < 1e-8
        slope = energy(P + 1e-20j*np.eye(3), c).imag / 1e-20
        assert np.allclose(slope, gradient(P, c), rtol=1e-10, atol=1e-9)

# Change from collapse to rotation, seen on the plane P3=0
u_star = a1 * (S11 + S12) / (Q11 + Q12)
c0 = film(0.0)
assert c0[2] > 0 and 2*c0[2] + c0[4] > 0
side = np.linspace(0, 0.3, 151)
px, py = np.meshgrid(side, side)
plane_points = np.stack([px, py, 0*px], axis=-1)
assert energy(plane_points, film(u_star - 1e-4)).min() >= 0
assert energy(plane_points, film(u_star + 1e-4)).min() < -1e-4


def tilt_coefficient(u):
    c = film(u)
    z = axis_square(c)
    return c[0] + c[5]*z + a112*z*z


def plane_coefficient(u):
    c = film(u)
    x = diagonal_square(c)
    return c[1] + 2*c[5]*x + (2*a112 + a123)*x*x


u_tilt = brentq(tilt_coefficient, -0.004, 0)
u_limit = brentq(plane_coefficient, 0, 0.004)
c = film(u_tilt)
assert abs(hessian(np.array([0, 0, axis_square(c)**0.5]), c)[0, 0]) < 1e-5
c = film(u_limit)
p = diagonal_square(c)**0.5
assert abs(hessian(np.array([p, p, 0.0]), c)[2, 2]) < 1e-5

print("BaTiO3 film, rough rounded coefficients")
print(f"a1 {a1:.0f} MJ m/C2; a11 {a11:.0f}, a12 {a12:.0f} MJ m5/C4")
print(f"a111 {a111:.0f}, a112 {a112:.0f}, a123 {a123:.0f} MJ m9/C6")
print(f"Q11 {Q11}, Q12 {Q12}, Q44 {Q44} m4/C2")
print(f"s11 {S11*1e6:.1f}, s12 {S12*1e6:.1f}, s44 {S44*1e6:.1f} 1/TPa")
print(f"clamped quartic B {c0[2]:.1f}, D {c0[3]:.1f} MJ m5/C4")
print(f"clamped quartic H {c0[4]:.1f}, E {c0[5]:.1f} MJ m5/C4")
print(f"images {IMAGES}; descent step {STEP:.1e} C2/(MJ m)")
print(f"collapse-to-rotation strain u* {100*u_star:.4f} %")
print(f"normal well tilts above strain {100*u_tilt:.4f} %")
print(f"in-plane state is a saddle below strain {100*u_limit:.4f} %")

results = {}
for u in (-0.01, -0.002, 0.0):
    c = film(u)
    straight = np.zeros((IMAGES, 3))
    straight[:, 2] = np.linspace(-0.3, 0.3, IMAGES)
    bent = straight + np.array([0.10, 0.07, 0.0])
    trapped, _ = relax_string(straight, c)
    path, count = relax_string(bent, c)
    f = energy(path, c)
    top, well = path[MID], path[-1]
    # the axis seed never leaves the axis
    assert np.all(trapped[:, :2] == 0)
    assert abs(energy(trapped, c).max()) < 1e-8
    # a genuine saddle between genuine wells
    assert f.max() - f[MID] < 1e-8
    assert np.abs(gradient(top, c)).max() < 1e-3
    assert np.abs(gradient(well, c)).max() < 1e-3
    assert negatives(top, c) == 1 and negatives(well, c) == 0
    origin_count = negatives(np.zeros(3), c)
    assert origin_count == (1 if u < u_star else 3)
    # direct minimization, closed form and flooding
    well_f, plane_f = direct_levels(c)
    assert abs(well_f - f[-1]) < 1e-4 and abs(plane_f - f[MID]) < 1e-4
    if c[0] < 0:
        x = diagonal_square(c)
        closed = 2*c[0]*x + (2*c[2]+c[4])*x*x + 2*(a111+a112)*x**3
        assert abs(closed - f[MID]) < 1e-4
    else:
        assert np.linalg.norm(top) < 1e-5
    flood = flood_level(well, c)
    assert -1e-4 < flood - f[MID] < 6e-3
    # gradient flow from the saddle reaches the well
    flow = solve_ivp(lambda t, P: -gradient(P, c), (0, 5),
                     top + np.array([0, 0, 1e-3]), method="LSODA",
                     t_eval=np.linspace(0, 5, 20001), rtol=1e-8, atol=1e-10)
    assert flow.success and np.abs(flow.y[:, -1] - well).max() < 1e-3
    if u == 0:
        deviation = cdist(path[MID:], flow.y.T).min(axis=1).max()
        assert deviation < 0.01
        assert abs(well[0] - well[1]) < 1e-4 and well[0] > 0.05
    collapse, barrier = -f[-1], f[MID] - f[-1]
    results[u] = (c, path, collapse, barrier)
    print(f"strain {100*u:.1f} %: A {c[0]:.2f}, C {c[1]:.2f} MJ m/C2")
    print("  well P1,P2,P3", *(f"{100*v:.2f}" for v in well), "uC/cm2")
    print("  pass P1,P2,P3", *(f"{100*abs(v):.2f}" for v in top), "uC/cm2")
    print(f"  |P| well {100*np.linalg.norm(well):.2f}, "
          f"pass {100*np.linalg.norm(top):.2f} uC/cm2")
    print(f"  barrier: collapse {collapse*MEV:.3f}, "
          f"string {barrier*MEV:.3f} meV/nm3")
    print(f"  the same: {collapse:.4f}, {barrier:.4f} MJ/m3; "
          f"saving {100*(1-barrier/collapse):.2f} %")
    print(f"  flooding barrier {(flood-f[-1])*MEV:.3f} meV/nm3")
    print(f"  negative curvatures: P=0 {origin_count}, "
          f"axis-string end {negatives(trapped[-1], c)}; steps {count}")
print(f"zero-strain path deviation from flow {100*deviation:.3f} uC/cm2")

# Electrode screening: field energy of film and two electrodes in series
screen, thick, eps_back = 0.01e-9, 100e-9, 7.0
depol = screen / (const.epsilon_0 * thick) / 1e6
charge = 1 / (1 + 2*screen*eps_back/thick)
inner = (charge - 1) / (const.epsilon_0 * eps_back)
assert abs(inner*thick + 2*charge*screen/const.epsilon_0) < 1e-3
stored = (0.5*const.epsilon_0*eps_back*inner**2
          + screen*charge**2/(const.epsilon_0*thick)) / 1e6
assert abs(stored/depol - 1) < 0.01
print(f"electrode screening length {screen*1e9:.2f} nm (rough), "
      f"film {thick*1e9:.0f} nm")
print(f"added normal coefficient {depol:.2f} MJ m/C2")

# Domain wall energy from the path; field, heat and screening
KAPPA = 50.0       # MJ nm2 m/C2, rough isotropic gradient coefficient
BREAKDOWN = 1.0    # MV/cm, rough
A1_SLOPE = 0.33    # MJ m/(C2 K), rough
kT = const.k * TEMP / const.e * 1e3
print(f"gradient coefficient {KAPPA*1e-12:.1e} J m3/C2 (rough)")
print(f"a1 slope {A1_SLOPE:.2f} MJ m/(C2 K) (rough); "
      f"kT at {TEMP:.0f} K {kT:.2f} meV")
print(f"breakdown field {BREAKDOWN:.1f} MV/cm (rough)")
for u in (-0.01, 0.0):
    c, path, collapse, barrier = results[u]
    well = path[-1]
    f = energy(path, c)
    root = np.sqrt(np.maximum(KAPPA * (f - f[-1]), 0))
    lengths = np.sqrt((np.diff(path, axis=0)**2).sum(axis=1))
    wall = np.sum((root[1:] + root[:-1]) * lengths)      # mJ/m2
    field = stability_field(well, c)
    if u < 0:
        points = np.zeros((4001, 3))
        points[:, 2] = np.linspace(0, well[2], 4001)
        assert abs((-gradient(points, c)[:, 2]).max() - field) < 0.3
        # independent relaxation of a wall profile in real space
        position = np.linspace(-4, 4, 161)
        h = position[1] - position[0]

        def wall_energy(inside):
            P = np.zeros((161, 3))
            P[:, 2] = np.concatenate([[-well[2]], inside, [well[2]]])
            d = np.diff(P[:, 2])
            value = KAPPA*(d @ d)/h + h*np.sum(energy(P, c) - f[-1])
            slope = h * gradient(P, c)[:, 2]
            slope[:-1] -= 2*KAPPA*d/h
            slope[1:] += 2*KAPPA*d/h
            return value, slope[1:-1]

        start = well[2] * np.tanh(position[1:-1] / 0.6)
        relaxed = minimize(wall_energy, start, jac=True, method="L-BFGS-B",
                           options={"maxiter": 5000, "maxfun": 10000,
                                    "ftol": 1e-13, "gtol": 1e-7})
        assert abs(relaxed.fun / wall - 1) < 0.02
    screened = list(c)
    screened[1] += depol
    low, high = direct_levels(tuple(screened))
    warm_low, warm_high = direct_levels(film(u, a1 + 10*A1_SLOPE))
    print(f"neglected effects at strain {100*u:.1f} %:")
    print(f"  barrier with screening loss {(high-low)*MEV:.3f} meV/nm3")
    print(f"  barrier 10 K warmer {(warm_high-warm_low)*MEV:.3f} meV/nm3")
    print(f"  volume with barrier kT {kT/(barrier*MEV):.3f} nm3")
    print(f"  well loses stability at {field/100:.3f} MV/cm, "
          f"{field/100/BREAKDOWN:.3f} of breakdown")
    print(f"  wall energy from path {wall:.2f} mJ/m2; "
          f"wall cheaper above radius {2*wall/barrier:.2f} nm")

print("checks complete")
```

Output:

```
BaTiO3 film, rough rounded coefficients
a1 -27 MJ m/C2; a11 -640, a12 320 MJ m5/C4
a111 7900, a112 4500, a123 4900 MJ m9/C6
Q11 0.11, Q12 -0.043, Q44 0.059 m4/C2
s11 8.3, s12 -2.7, s44 9.2 1/TPa
clamped quartic B 92.4, D -309.8 MJ m5/C4
clamped quartic H -154.1, E -194.5 MJ m5/C4
images 61; descent step 5.0e-04 C2/(MJ m)
collapse-to-rotation strain u* -0.2257 %
normal well tilts above strain -0.1794 %
in-plane state is a saddle below strain 0.1551 %
strain -1.0 %: A 92.64, C -180.57 MJ m/C2
  well P1,P2,P3 0.00 0.00 31.83 uC/cm2
  pass P1,P2,P3 0.00 0.00 0.00 uC/cm2
  |P| well 31.83, pass 0.00 uC/cm2
  barrier: collapse 82.757, string 82.757 meV/nm3
  the same: 13.2591, 13.2591 MJ/m3; saving 0.00 %
  flooding barrier 82.757 meV/nm3
  negative curvatures: P=0 1, axis-string end 0; steps 190
strain -0.2 %: A -3.07, C -57.71 MJ m/C2
  well P1,P2,P3 0.00 0.00 25.32 uC/cm2
  pass P1,P2,P3 9.32 9.32 0.00 uC/cm2
  |P| well 25.32, pass 13.18 uC/cm2
  barrier: collapse 18.049, string 17.832 meV/nm3
  the same: 2.8918, 2.8570 MJ/m3; saving 1.20 %
  flooding barrier 17.834 meV/nm3
  negative curvatures: P=0 3, axis-string end 0; steps 4795
strain 0.0 %: A -27.00, C -27.00 MJ m/C2
  well P1,P2,P3 14.24 14.24 20.22 uC/cm2
  pass P1,P2,P3 16.29 16.29 0.00 uC/cm2
  |P| well 28.53, pass 23.03 uC/cm2
  barrier: collapse 10.867, string 4.951 meV/nm3
  the same: 1.7411, 0.7933 MJ/m3; saving 54.44 %
  flooding barrier 4.962 meV/nm3
  negative curvatures: P=0 3, axis-string end 2; steps 334
zero-strain path deviation from flow 0.100 uC/cm2
electrode screening length 0.01 nm (rough), film 100 nm
added normal coefficient 11.29 MJ m/C2
gradient coefficient 5.0e-11 J m3/C2 (rough)
a1 slope 0.33 MJ m/(C2 K) (rough); kT at 300 K 25.85 meV
breakdown field 1.0 MV/cm (rough)
neglected effects at strain -1.0 %:
  barrier with screening loss 75.709 meV/nm3
  barrier 10 K warmer 80.678 meV/nm3
  volume with barrier kT 0.312 nm3
  well loses stability at 0.682 MV/cm, 0.682 of breakdown
  wall energy from path 23.13 mJ/m2; wall cheaper above radius 3.49 nm
neglected effects at strain 0.0 %:
  barrier with screening loss 2.359 meV/nm3
  barrier 10 K warmer 4.373 meV/nm3
  volume with barrier kT 5.221 nm3
  well loses stability at 0.063 MV/cm, 0.063 of breakdown
  wall energy from path 3.61 mJ/m2; wall cheaper above radius 9.10 nm
checks complete
```
